**Scheil additivity tested on growing grains**

For nucleation rate $I(T)$ and growth speed $u(T)$, the Scheil sum $S=\int dt/\tau(T)$, with $\tau$ the isothermal time to a chosen crystalline fraction, equals 1 on every path if $I/u$ is independent of temperature. The program sums grain volumes directly and asserts this on an oscillating path for three fractions, where the largest deviation is $2.2\times10^{-5}$. It asserts the two-hold quartic equation in both orders, its upper limit $2^{3/4}$ on a set of cases, and the sign of the error on 20 random heating paths and on 20 cooling paths through the same temperatures. For holds at 560 K and 640 K the output gives $S=0.62$ when the cooler hold comes first and $S=1.43$ when it comes second. A separate simulation of individual grains, run at the predicted finishing time of the first order, gives a crystalline fraction of $0.505\pm0.004$ against the expected 0.5. A simplified estimate with an exponential nucleation lag, finite film thickness and small nuclei dissolved on heating gives sums of 0.63 and 1.43. It leaves out the slower growth of grains just above the critical size, so the second decimals are not reliable. Self-heating and quenched-in nuclei are estimated separately and are not part of these sums.

## Verification by program

```python
"""Scheil additivity for crystallization by nucleation and growth.
Claim: S = integral dt/tau(T) equals 1 at a chosen crystal fraction on every
thermal path if I/u is independent of temperature. For two holds with shares
s1, s2 of their isothermal times and r = ((I1/u1)/(I2/u2))**(1/4),
s1^4 + 4 r s1^3 s2 + 6 r^2 s1^2 s2^2 + 4 r^3 s1 s2^3 + s2^4 = 1.
I: nucleation rate (1/nm^3/ns), u: growth speed (nm/ns), T: temperature (K),
tau: isothermal time to the chosen fraction (ns), xe: extended volume fraction.
Energies are in eV, lengths in nm, times in ns."""
import numpy as np
from scipy import constants
from scipy.optimize import brentq

KB = constants.k / constants.e
LN2 = np.log(2.0)
T_MELT, HEAT, SIGMA = 900.0, 5.0, 0.5        # K, eV/nm^3, eV/nm^2
ATOM_VOL, JUMP = 0.03, 0.3                   # nm^3, nm
NU_INF, B_VFT, T_VFT = 1000.0, 1900.0, 350.0  # 1/ns, K, K
T_LOW, T_HIGH = 560.0, 640.0
RAMP, FILM, DIFFUSIVITY, QUENCH = 0.3, 30.0, 200.0, 50.0


def jump_rate(T):
    return NU_INF * np.exp(-B_VFT / (T - T_VFT))


def drive(T):
    return HEAT * (1 - T / T_MELT)


def critical_radius(T):
    return 2 * SIGMA / drive(T)


def barrier(T):
    return 16 * np.pi * SIGMA**3 / (3 * drive(T)**2)


def growth(T):
    return JUMP * jump_rate(T) * -np.expm1(-drive(T) * ATOM_VOL / (KB * T))


def nucleation(T):
    return jump_rate(T) / ATOM_VOL * np.exp(-barrier(T) / (KB * T))


def tau(T, goal=LN2):
    return (3 * goal / (np.pi * nucleation(T) * growth(T)**3))**0.25


def extended_volume(dt, temp, birth, film=None):
    """Sum the volumes of all grains, each born in the middle of a time step.
    With film set, only the part of each sphere inside the film is counted."""
    step = growth(temp) * dt
    end = np.cumsum(step)
    R = np.maximum(end[:, None] - (end - step / 2)[None, :], 0.0)
    if film is None:
        volume = 4 * np.pi / 3 * R * R * R
    else:
        m = np.minimum(R, film)
        volume = 2 * np.pi / film * (film * R * R * m - film * m * m * m / 3
                                     - R * R * m * m / 2 + m * m * m * m / 4)
    return volume @ (birth * dt)


def reach(goal, xe, quantity):
    assert xe[-1] > goal, "path too short to reach the chosen fraction"
    return np.interp(goal, xe, quantity)


def run_holds(temps, durations, lags=None, film=None, dissolve=False, n=700):
    dt = np.repeat(np.array(durations, float) / n, n)
    temp = np.repeat(np.array(temps, float), n)
    birth = nucleation(temp)
    if lags is not None:
        rate, parts = 0.0, []
        for T, D in zip(temps, durations):
            steady = nucleation(T)
            t = (np.arange(n) + 0.5) * D / n
            parts.append(steady + (rate - steady) * np.exp(-t / lags[T]))
            rate = steady + (rate - steady) * np.exp(-D / lags[T])
        birth = np.concatenate(parts)
    if dissolve:
        t = (np.arange(n) + 0.5) * durations[0] / n
        radius = growth(temps[0]) * (durations[0] - t)
        birth[:n][radius < critical_radius(temps[1])] = 0.0
    return np.cumsum(dt), extended_volume(dt, temp, birth, film)


def measured_sum(Ta, Tb, lags=None, film=None, dissolve=False):
    """Half the measured isothermal time at Ta, then Tb until X = 1/2."""
    times = []
    for T in (Ta, Tb):
        t, xe = run_holds([T], [3 * tau(T)], lags, film)
        times.append(reach(LN2, xe, t))
    first = 0.5 * times[0]
    t, xe = run_holds([Ta, Tb], [first, 2 * times[1]], lags, film, dissolve)
    return 0.5 + (reach(LN2, xe, t) - first) / times[1]


def second_share(r, s1):
    return brentq(lambda s: s1**4 + 4*r*s1**3*s + 6*r**2*s1**2*s**2
                  + 4*r**3*s1*s**3 + s**4 - 1, 0, 1)


# isothermal time against the direct sum over grains
for T in (T_LOW, 600.0, T_HIGH):
    t, xe = run_holds([T], [2 * tau(T)])
    assert abs(reach(LN2, xe, t) / tau(T) - 1) < 1e-3

# additivity on an oscillating path: constant I/u, and fixed initial nuclei
n_path = 1500
dt = np.full(n_path, 600.0 / n_path)
clock = np.cumsum(dt) - dt / 2
wavy = 600 + 50 * np.sin(clock / 23.0)
c_iso = nucleation(600.0) / growth(600.0)
xe = extended_volume(dt, wavy, c_iso * growth(wavy))
iso_error = 0.0
for X0 in (0.1, 0.5, 0.9):
    goal = -np.log(1 - X0)
    tau_iso = (3 * goal / (np.pi * c_iso * growth(wavy)**4))**0.25
    S = reach(goal, xe, np.cumsum(dt / tau_iso))
    iso_error = max(iso_error, abs(S - 1))
assert iso_error < 2e-3
seeds = 1e-3
impulse = np.zeros(n_path)
impulse[0] = seeds / dt[0]
xe = extended_volume(dt, wavy, impulse)
tau_seed = (3 * LN2 / (4 * np.pi * seeds))**(1 / 3) / growth(wavy)
assert abs(reach(LN2, xe, np.cumsum(dt / tau_seed)) - 1) < 5e-3

# I/u falls with temperature over the whole range used
grid = np.linspace(450, 890, 4401)
log_ratio = (-barrier(grid) / (KB * grid)
             - np.log(-np.expm1(-drive(grid) * ATOM_VOL / (KB * grid))))
assert np.all(np.diff(log_ratio) < 0)

# sign of the error on random monotonic paths
rng = np.random.default_rng(7)
for trial in range(20):
    temp = np.sort(rng.uniform(480, 740, 300))
    dt = rng.uniform(0.1, 2.0, 300)
    for path, sign in ((temp, 1), (temp[::-1], -1)):
        true_xe = extended_volume(dt, path, nucleation(path))[-1]
        scheil_xe = LN2 * np.sum(dt / tau(path))**4
        assert sign * (true_xe - scheil_xe) > 0

# two holds in both orders: quartic equation against the sum over grains
r = ((nucleation(T_LOW) / growth(T_LOW))
     / (nucleation(T_HIGH) / growth(T_HIGH)))**0.25
s_up, s_down = second_share(r, 0.5), second_share(1 / r, 0.5)
S_up, S_down = measured_sum(T_LOW, T_HIGH), measured_sum(T_HIGH, T_LOW)
assert abs(S_up - 0.5 - s_up) < 1e-3 and abs(S_down - 0.5 - s_down) < 1e-3
assert S_up < 1 < S_down
fraction_at_one = []
for Ta, Tb in ((T_LOW, T_HIGH), (T_HIGH, T_LOW)):
    t, xe = run_holds([Ta, Tb], [tau(Ta) / 2, tau(Tb) / 2])
    fraction_at_one.append(1 - np.exp(-xe[-1]))

# upper limit of S for two holds
limit = 2**0.75
for ratio in (1e-4, 0.01, 0.1, 0.5, 2.0, 10.0):
    for s1 in np.linspace(0.02, 0.98, 49):
        assert s1 + second_share(ratio, s1) < limit
assert limit - (2**-0.25 + second_share(1e-4, 2**-0.25)) < 1e-3

# equal fraction, different past: transformation rate just after the switch
goal25 = -np.log(0.75)
slopes = []
for T in (T_LOW, T_HIGH):
    brief = 1e-4 * tau(T_HIGH)
    t, xe = run_holds([T, T_HIGH], [tau(T, goal25), brief])
    slopes.append((xe[-1] - xe[699]) / brief)
rate_ratio = slopes[0] / slopes[1]
assert abs(rate_ratio / r - 1) < 5e-3

# simulated grains in a periodic box, births in crystal rejected
t1, t2 = tau(T_LOW) / 2, s_up * tau(T_HIGH)
u1, u2 = growth(T_LOW), growth(T_HIGH)


def travelled(t):
    return u1 * np.minimum(t, t1) + u2 * np.maximum(t - t1, 0)


box = 6 * travelled(t1 + t2)
covered = []
for trial in range(200):
    n1 = rng.poisson(nucleation(T_LOW) * t1 * box**3)
    n2 = rng.poisson(nucleation(T_HIGH) * t2 * box**3)
    born = np.sort(np.r_[rng.uniform(0, t1, n1), rng.uniform(t1, t1 + t2, n2)])
    theta = travelled(born)
    place = rng.uniform(0, box, (len(born), 3))
    alive = np.zeros(len(born), bool)
    for i in range(len(born)):
        gap = place[:i] - place[i]
        gap -= box * np.round(gap / box)
        inside = np.sum(gap**2, axis=1) < (theta[i] - theta[:i])**2
        alive[i] = not np.any(inside & alive[:i])
    probe = rng.uniform(0, box, (400, 3))
    gap = probe[:, None, :] - place[alive][None, :, :]
    gap -= box * np.round(gap / box)
    radius = travelled(t1 + t2) - theta[alive]
    covered.append(np.mean(np.any(np.sum(gap**2, axis=2) < radius**2, axis=1)))
simulated = np.mean(covered)
sim_error = np.std(covered, ddof=1) / np.sqrt(len(covered))
assert abs(simulated - 0.5) < 0.02


# linear temperature ramps
def ramp(T_start, T_stop, n=2000):
    edges = np.linspace(T_start, T_stop, n + 1)
    temp = (edges[1:] + edges[:-1]) / 2
    dt = np.full(n, abs(T_stop - T_start) / RAMP / n)
    xe = extended_volume(dt, temp, nucleation(temp))
    S = np.cumsum(dt / tau(temp))
    assert S[-1] > 1
    return (reach(LN2, xe, S), reach(LN2, xe, edges[1:]),
            np.interp(1.0, S, edges[1:]))


heating, cooling = ramp(450.0, 890.0), ramp(890.0, 450.0)
assert heating[0] < 1 < cooling[0]
assert abs(heating[0] - ramp(450.0, 890.0, 1000)[0]) < 3e-3
assert abs(cooling[0] - ramp(890.0, 450.0, 1000)[0]) < 3e-3


# neglected effects
def cluster_kinetics(T):
    """Steady rate and time lag of growing and shrinking atom clusters,
    starting with single atoms only and counted at twice the critical size."""
    critical = 4 * np.pi / 3 * critical_radius(T)**3 / ATOM_VOL
    size = np.arange(1, int(2 * critical) + 1)
    R = (3 * ATOM_VOL * size / (4 * np.pi))**(1 / 3)
    W = 4 * np.pi * R**2 * SIGMA - size * ATOM_VOL * drive(T)
    gain = 4 * np.pi * R**2 * JUMP * jump_rate(T) / ATOM_VOL
    loss = np.r_[0.0, gain[:-1] * np.exp(np.diff(W) / (KB * T))]
    matrix = (np.diag(gain[1:] + loss[1:]) - np.diag(gain[1:-1], -1)
              - np.diag(loss[2:], 1))
    source = np.zeros(len(size) - 1)
    source[0] = gain[0] * np.exp(-W[0] / (KB * T)) / ATOM_VOL
    steady = np.linalg.solve(matrix, source)
    flux = gain[-1] * steady[-1]
    return flux, gain[-1] * np.linalg.solve(matrix, steady)[-1] / flux


flux_low, lag_low = cluster_kinetics(T_LOW)
flux_high, lag_high = cluster_kinetics(T_HIGH)
lags = {T_LOW: lag_low, T_HIGH: lag_high}
S_lag = (measured_sum(T_LOW, T_HIGH, lags), measured_sum(T_HIGH, T_LOW, lags))
S_film = (measured_sum(T_LOW, T_HIGH, film=FILM),
          measured_sum(T_HIGH, T_LOW, film=FILM))
S_dissolve = measured_sum(T_LOW, T_HIGH, dissolve=True)
S_all = (measured_sum(T_LOW, T_HIGH, lags, FILM, True),
         measured_sum(T_HIGH, T_LOW, lags, FILM))
assert S_all[0] < 1 < S_all[1]
t, xe = run_holds([T_LOW, T_HIGH], [t1, tau(T_HIGH)])
peak_rate = np.max(np.gradient(1 - np.exp(-xe[700:]), t[700:]))
adiabatic = HEAT * ATOM_VOL / (3 * KB)
self_heating = adiabatic * peak_rate * FILM**2 / (8 * DIFFUSIVITY)
quenched = np.sum(nucleation(grid)) * (grid[1] - grid[0]) / QUENCH
made_low = nucleation(T_LOW) * t1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("melting temperature", T_MELT, "K")
show("heat of crystallization", HEAT, "eV/nm^3")
show("interface energy", SIGMA, "eV/nm^2")
show("atomic volume", ATOM_VOL, "nm^3")
show("jump length", JUMP, "nm")
show("jump-rate prefactor", NU_INF, "1/ns")
show("jump-rate constant B", B_VFT, "K")
show("jump-rate constant T0", T_VFT, "K")
show("T of fastest nucleation", grid[np.argmax(nucleation(grid))], "K", 3)
show("T of fastest growth", grid[np.argmax(growth(grid))], "K", 3)
for T in (T_LOW, T_HIGH):
    print(f"{T:.0f} K: I = {nucleation(T):.3e} 1/nm^3/ns, "
          f"u = {growth(T):.4f} nm/ns, tau = {tau(T):.1f} ns")
    print(f"{T:.0f} K: barrier/kT = {barrier(T)/(KB*T):.2f}, "
          f"critical radius = {critical_radius(T):.3f} nm")
show("r for 560 K then 640 K", r)
show("measured rate ratio after switch at X=0.25", rate_ratio)
show("isokinetic test, largest |S-1|", iso_error, "", 2)
show("up: first hold at 560 K", t1, "ns")
show("up: second hold, true", t2, "ns")
show("up: second hold, Scheil", tau(T_HIGH) / 2, "ns")
show("up: S at X=0.5", S_up)
show("up: true X when S=1", fraction_at_one[0])
show("down: first hold at 640 K", tau(T_HIGH) / 2, "ns")
show("down: second hold, true", s_down * tau(T_LOW), "ns")
show("down: second hold, Scheil", tau(T_LOW) / 2, "ns")
show("down: S at X=0.5", S_down)
show("down: true X when S=1", fraction_at_one[1])
show("upper limit of S for two holds", limit)
print(f"simulated grains, up, X: {simulated:.3f} +- {sim_error:.3f}")
show("ramp rate", RAMP, "K/ns")
for name, data in (("heating", heating), ("cooling", cooling)):
    print(f"{name} 450-890 K range: S = {data[0]:.3f}, "
          f"T(X=0.5) = {data[1]:.1f} K, Scheil T = {data[2]:.1f} K")
print(f"nucleation lag: {lag_low:.1f} ns at 560 K, {lag_high:.2f} ns at 640 K")
show("lag at 560 K times ramp rate", lag_low * RAMP, "K", 2)
print(f"cluster rate / model I: {flux_low/nucleation(T_LOW):.2f} at 560 K, "
      f"{flux_high/nucleation(T_HIGH):.2f} at 640 K")
print(f"S with lag: up {S_lag[0]:.3f}, down {S_lag[1]:.3f}")
show("film thickness", FILM, "nm")
print(f"S in film: up {S_film[0]:.3f}, down {S_film[1]:.3f}")
show("S up, small nuclei dissolved", S_dissolve, "", 3)
print(f"S, these effects together: up {S_all[0]:.3f}, down {S_all[1]:.3f}")
show("thermal diffusivity", DIFFUSIVITY, "nm^2/ns")
show("heat of crystallization / heat capacity", adiabatic, "K", 3)
show("peak self-heating in film, up, without feedback", self_heating, "K", 2)
show("growth speed-up by self-heating",
     growth(T_HIGH + self_heating) / growth(T_HIGH), "", 3)
show("melt-quench rate", QUENCH, "K/ns")
show("quenched-in nuclei, no-lag estimate", quenched, "1/nm^3", 2)
show("nuclei made in 560 K hold", made_low, "1/nm^3", 2)
print("every check passed")
```

It prints:

```
melting temperature: 900 K
heat of crystallization: 5 eV/nm^3
interface energy: 0.5 eV/nm^2
atomic volume: 0.03 nm^3
jump length: 0.3 nm
jump-rate prefactor: 1000 1/ns
jump-rate constant B: 1900 K
jump-rate constant T0: 350 K
T of fastest nucleation: 552 K
T of fastest growth: 796 K
560 K: I = 2.045e-05 1/nm^3/ns, u = 0.0244 nm/ns, tau = 217.3 ns
560 K: barrier/kT = 12.16, critical radius = 0.529 nm
640 K: I = 5.926e-07 1/nm^3/ns, u = 0.2331 nm/ns, tau = 96.9 ns
640 K: barrier/kT = 18.20, critical radius = 0.692 nm
r for 560 K then 640 K: 4.261
measured rate ratio after switch at X=0.25: 4.264
isokinetic test, largest |S-1|: 2.2e-05
up: first hold at 560 K: 108.7 ns
up: second hold, true: 11.77 ns
up: second hold, Scheil: 48.46 ns
up: S at X=0.5: 0.6214
up: true X when S=1: 1
down: first hold at 640 K: 48.46 ns
down: second hold, true: 201.4 ns
down: second hold, Scheil: 108.7 ns
down: S at X=0.5: 1.427
down: true X when S=1: 0.134
upper limit of S for two holds: 1.682
simulated grains, up, X: 0.505 +- 0.004
ramp rate: 0.3 K/ns
heating 450-890 K range: S = 0.776, T(X=0.5) = 580.2 K, Scheil T = 588.6 K
cooling 450-890 K range: S = 1.818, T(X=0.5) = 627.9 K, Scheil T = 651.9 K
nucleation lag: 31.8 ns at 560 K, 6.10 ns at 640 K
lag at 560 K times ramp rate: 9.5 K
cluster rate / model I: 1.92 at 560 K, 1.79 at 640 K
S with lag: up 0.630, down 1.430
film thickness: 30 nm
S in film: up 0.615, down 1.424
S up, small nuclei dissolved: 0.629
S, these effects together: up 0.634, down 1.427
thermal diffusivity: 200 nm^2/ns
heat of crystallization / heat capacity: 580 K
peak self-heating in film, up, without feedback: 18 K
growth speed-up by self-heating: 1.38
melt-quench rate: 50 K/ns
quenched-in nuclei, no-lag estimate: 3.5e-05 1/nm^3
nuclei made in 560 K hold: 0.0022 1/nm^3
every check passed
```
